# Linear WENO5 weights on a stretched grid

## Statement

Let $u(x)$, with six continuous derivatives, be the distribution function in a momentum cell with velocity along $+x$. Its value at the face $x=0$ is reconstructed from the averages over cells $j=-2,\dots,2$, with cell $0$ immediately upwind of the face. The quadratics matching the averages on cells $(-2,-1,0)$, $(-1,0,1)$ and $(0,1,2)$ give face values $v_0,v_1,v_2$. These candidates use the true cell widths and are combined with weights independent of $u$. The optimal weights $\gamma_k$ reproduce the face value $v$ of the quartic matching all five averages. Below, $u$ and its derivatives are taken at the face.

On a **uniform grid** of spacing $h$,

$$(\gamma_0,\gamma_1,\gamma_2)=\left(\tfrac1{10},\tfrac6{10},\tfrac3{10}\right),\qquad v-u=-\frac{h^5u^{(5)}}{60}+O(h^6).$$

Drop uniformity by giving cell $j$ the width $hr^j$, and put $s=\ln r$. The weights shift by

$$(\Delta\gamma_0,\Delta\gamma_1,\Delta\gamma_2)=\left(\tfrac3{10},\tfrac3{10},-\tfrac35\right)s+O(s^2).\tag{1}$$

If the uniform-grid weights are kept, $\hat v=(v_0+6v_1+3v_2)/10$ has the error

$$\hat v-u=-\frac{h^5u^{(5)}}{60}-\frac{s\,h^4u^{(4)}}{10}-\frac{13\,s^2h^3u'''}{120}+\dots,\tag{2}$$

where the omitted terms have total degree six or more in $s$ and $h$. The last two terms are the leading part of the correction $\hat v-v$.

## Where uniformity enters

Let the six faces lie at $-a,-b,-c,0,d,e$, in increasing order, and define

$$g(x)=\frac1x\int_0^x u(x')\,dx',\qquad g(0)=u(0).$$

A polynomial matches the cell averages of a stencil if its primitive, taken from $0$, matches that of $u$ at the stencil's faces. Every stencil contains the face $0$, so the primitive divided by $x$ is a polynomial that interpolates $g$ at the remaining faces. Hence $v_0,v_1,v_2$ are the values at $0$ of the quadratic interpolants of $g$ on the nodes $(-a,-b,-c)$, $(-b,-c,d)$ and $(-c,d,e)$, while $v$ uses all five nodes.

Neville's recursion, applied twice, gives

$$v=\frac{e}{a+e}\,\frac{d\,v_0+a\,v_1}{a+d}+\frac{a}{a+e}\,\frac{e\,v_1+b\,v_2}{b+e},$$

so that

$$\gamma_0=\frac{de}{(a+d)(a+e)},\qquad \gamma_2=\frac{ab}{(a+e)(b+e)},\qquad \gamma_1=1-\gamma_0-\gamma_2.$$

The Taylor coefficient of $x^m$ in $g$ is $u^{(m)}/(m+1)!$. The interpolation remainder therefore gives

$$v-u=-\frac{abcde}{720}\,u^{(5)}+O(h^6).$$

No relation between the widths has been used so far. Uniformity enters through the substitution $(a,b,c,d,e)=(3,2,1,1,2)h$, which yields the stated uniform-grid weights and error.

## Proof of the correction

On the stretched grid,

$$(a,b,c,d,e)=h\left(1+r^{-1}+r^{-2},\;1+r^{-1},\;1,\;r,\;r+r^2\right).$$

With $S=1+r+r^2+r^3+r^4$, the weights become

$$\gamma_0=\frac{r^6}{(1+r^2)S},\qquad \gamma_2=\frac{1+r+r^2}{(1+r^2)S}.\tag{3}$$

At $s=0$ the derivatives of $\ln\gamma_0$ and $\ln\gamma_2$ with respect to $s$ are $3$ and $-2$. Together with $\sum_k\Delta\gamma_k=0$ this proves (1).

Let $p_k$ be the product and $\sigma_k$ the sum of the three nodes of candidate $k$. Its interpolation remainder is

$$v_k-u=p_k\left(\frac{u'''}{24}+\frac{\sigma_k\,u^{(4)}}{120}\right)+O(h^5).\tag{4}$$

At $s=0$ the coefficients of $h^3u'''$ are $(-\tfrac14,\tfrac1{12},-\tfrac1{12})$, and those of $h^4u^{(4)}$ are $(\tfrac3{10},-\tfrac1{30},-\tfrac1{30})$. Insert these and (1) into

$$\hat v-v=-\sum_k\Delta\gamma_k\,(v_k-u).$$

To first order in $s$ the $h^3$ contributions cancel, and the $h^4$ contributions sum to $-s\,h^4u^{(4)}/10$.

The surviving $h^3$ term follows from (4) with $(p_0,p_1,p_2)=(-abc,\,bcd,\,-cde)$. The coefficient of $h^3u'''$ in $\hat v-u$ is

$$C(r)=\frac{1+r}{240}\left(6-3r^2-r^{-1}-r^{-2}-r^{-3}\right)=-\frac{13}{120}s^2+O(s^3).$$

Since $\hat v=v$ at $s=0$, the leading $h^5$ term is the uniform-grid one, which completes (2).

By the inequality of arithmetic and geometric means, $C(r)<0$ for $r\neq1$. Refinement at fixed $r\ne1$ thus makes $\hat v$ third-order accurate wherever $u'''\neq0$. Refinement with $s\propto h$ keeps fifth order, because the three terms of (2) then scale alike.

## Size at a density front in an InP diode

Model the electron front after switching by the assumed profile

$$n(x)=\frac N2\left[1-\tanh\frac{x-x_f}{w}\right],$$

with an assumed $N$ of 10¹⁷ cm⁻³. The distribution is assumed to be $n(x)$ times a fixed function of momentum, so each momentum cell moving along $+x$ has the relative error found for $u=n$. The width is assumed to equal the Debye length, $w=\sqrt{\varepsilon_r\varepsilon_0k_BT/(q^2N)}$, with $q$ the elementary charge. At a temperature $T$ of 300 K, the static dielectric constant $\varepsilon_r$ of InP is 12.34 (compiled value, Rakita 2019), and $w$ is 13.3 nm. The errors below are those of this model.

For a stretch ratio $r$ of 1.05, Eq. (3) gives the weights 0.1154, 0.6133 and 0.2714. The first-order shifts (1) give 0.1146, 0.6146 and 0.2707.

Take the instant at which the face density is $N/4$. Then $n'''=3N/(16w^3)$, $n^{(4)}=-15N/(8w^4)$ and $n^{(5)}=39N/(16w^5)$. With $\eta=h/w$, Eq. (2) reads

$$\frac{\hat v-n}{N}=-\frac{13}{320}\eta^5+\frac3{16}s\,\eta^4-\frac{13}{640}s^2\eta^3+\dots\tag{5}$$

The term linear in $s$ exceeds the uniform-grid term in magnitude for $h<60sw/13$, that is, below 2.99 nm.

Direct values follow by interpolating

$$g(x)=\frac N2\left[1-\frac wx\ln\left(\cosh\frac xw+\frac12\sinh\frac xw\right)\right].$$

| $h$ (nm) | $(v-n)/N$, direct | $(\hat v-v)/N$, direct | $s$-dependent terms of (5) |
|---|---|---|---|
| 1 | −8.22 × 10⁻⁸ | 2.83 × 10⁻⁷ | 2.74 × 10⁻⁷ |
| 0.5 | −2.93 × 10⁻⁹ | 1.62 × 10⁻⁸ | 1.58 × 10⁻⁸ |
| 0.25 | −9.66 × 10⁻¹¹ | 8.39 × 10⁻¹⁰ | 8.27 × 10⁻¹⁰ |

The derived correction agrees with the direct one to within a tenth in each row. On the coarsest grid it is a fraction 1.13 × 10⁻⁶ of the face density and 3.4 times the magnitude of the error left by the optimal weights (3). On the finest grid this factor rises to 8.7.